# Logarithmic switchback in low-Reynolds-number drag

**1. Beside "let the Reynolds number be small": the premises.**

A rigid sphere or an infinitely long circular cylinder of radius $a$ is at rest in an unbounded, incompressible Newtonian fluid of density $\rho$, viscosity $\mu$ and kinematic viscosity $\nu=\mu/\rho$. The flow is steady, does not slip at the wall, and tends to $U\mathbf e_x$ far away. It is axisymmetric for the sphere. For the cylinder, whose axis is normal to the stream, it is plane and mirror-symmetric about the $x$ axis. The polar angle $\theta$ is measured from the downstream direction.

With lengths in units of $a$, velocities in units of $U$ and pressure in units of $\mu U/a$, the Navier–Stokes equations read

$$\nabla^2\mathbf u-\nabla p=\varepsilon\,\mathbf u\cdot\nabla\mathbf u,\qquad \nabla\cdot\mathbf u=0,\qquad \varepsilon\equiv\mathrm{Re}=\frac{Ua}{\nu}.\tag{1}$$

The Reynolds number is built on the radius. We seek formal asymptotic expansions for $\varepsilon\to0$ under the matching premise: an inner expansion at fixed $r$ and an outer expansion at fixed $\varepsilon r$, rewritten in the same variable, agree term by term for $1\ll r\ll1/\varepsilon$.

**2. Beside "drop the inertia": why there are two regions.**

Let a disturbance $\mathbf u'$ of the uniform stream vary on the scale $r$. Its viscous term is of order $u'/r^2$ and its inertial term $\varepsilon\,\partial_x\mathbf u'$ is of order $\varepsilon u'/r$. Their ratio is $\varepsilon r$, so the two balance at $r\sim1/\varepsilon$, the physical distance $\nu/U$.

For this outer region put $R=\varepsilon r$, $X=\varepsilon x$, $\mathbf u=\mathbf e_x+\delta\,\mathbf v$ and $p=\varepsilon\delta\,\Pi$, with a small amplitude $\delta$ to be found. In the outer coordinates (1) becomes

$$\nabla^2\mathbf v-\partial_X\mathbf v-\nabla\Pi=\delta\,\mathbf v\cdot\nabla\mathbf v,\qquad\nabla\cdot\mathbf v=0.\tag{2}$$

Setting the right side to zero gives the Oseen equations. The inner (Stokes) solution carries the wall conditions, and the outer (Oseen) solution carries the condition at infinity.

**3. Beside "the Oseen solution is": its construction and uniqueness.**

Take

$$\mathbf v=\nabla(\phi+\chi)-\chi\,\mathbf e_x,\qquad \Pi=-\partial_X\phi,\qquad \nabla^2\phi=0,\qquad(\nabla^2-\partial_X)\chi=0.\tag{3}$$

The divergence of $\mathbf v$ is $\nabla^2\phi+(\nabla^2-\partial_X)\chi=0$. The operator $\nabla^2-\partial_X$ annihilates the terms in $\chi$ and turns $\nabla\phi$ into $\nabla\Pi$, so the momentum equation holds too. The substitution $\chi=e^{X/2}\eta$ gives $\nabla^2\eta=\eta/4$. Its decaying, radially symmetric solutions are $e^{-R/2}/R$ in three dimensions and the modified Bessel function $K_0(R/2)$ in two. We choose $\phi$ to cancel the strongest singularity of $\chi$ at the origin.

Matching needs a lemma: *an Oseen disturbance that is bounded at the origin and vanishes at infinity is zero.* A point source that drives a flow makes it unbounded at that point, so a bounded disturbance obeys the source-free equations in all space. Take the Fourier transform, with wave vector $\mathbf q$, and project out the pressure. This gives $(q^2+iq_x)\hat{\mathbf v}=0$. The factor is nonzero for real $\mathbf q\ne0$, so $\hat{\mathbf v}$ is concentrated at $\mathbf q=0$ and $\mathbf v$ is a polynomial. A polynomial that vanishes at infinity is zero.

## The sphere

**4. Beside "introduce a stream function": the operator and its powers.**

Write $c=\cos\theta$ and satisfy continuity by

$$u_r=-\frac{\partial_c\psi}{r^2},\qquad u_\theta=-\frac{\partial_r\psi}{r\sin\theta}.$$

No slip means $\psi=\partial_r\psi=0$ at $r=1$. The azimuthal vorticity is $\omega=-D^2\psi/(r\sin\theta)$, where $D^2=\partial_r^2+r^{-2}(1-c^2)\partial_c^2$. The curl of (1) removes the pressure and balances the diffusion of vorticity against the advection of $\omega/(r\sin\theta)$. Since $\mathbf u\cdot\nabla=r^{-2}(\partial_r\psi\,\partial_c-\partial_c\psi\,\partial_r)$, it reads

$$D^4\psi=\varepsilon N(\psi,\psi),\qquad N(\alpha,\beta)=(1-c^2)\,(\partial_r\alpha\,\partial_c-\partial_c\alpha\,\partial_r)\frac{D^2\beta}{r^2(1-c^2)}.\tag{4}$$

The angular modes are $S_n\propto(1-c^2)P_n'(c)$, with $P_n$ the Legendre polynomials. We normalise the first three as

$$S_1=1-c^2,\qquad S_2=c(1-c^2),\qquad S_3=(1-c^2)(5c^2-1).$$

They obey $(1-c^2)S_n''=-n(n+1)S_n$, so $D^2(r^kS_n)=(k-n-1)(k+n)r^{k-2}S_n$. A second application gives

$$D^4(r^kS_n)=\lambda_n(k)\,r^{k-4}S_n,\qquad\lambda_n(k)=(k-n-3)(k-n-1)(k+n-2)(k+n).\tag{5}$$

A forcing $r^{k-4}S_n$ therefore has the response $r^kS_n/\lambda_n(k)$, unless $k$ is a root of $\lambda_n$. At a root, differentiating (5) with respect to $k$ gives

$$D^4(r^k\ln r\,S_n)=\lambda_n'(k)\,r^{k-4}S_n.\tag{6}$$

A forcing that resonates with a homogeneous solution thus produces a logarithm.

**5. Beside "integrate the stress": which mode carries the drag.**

At the wall the velocity vanishes, so (1) reduces to $\nabla p=-\nabla\times\boldsymbol\omega$ for any $\varepsilon$. Its tangential component is $\partial_\theta p=\partial_r(r\omega)$. No slip and continuity make the normal viscous stress zero and the shear stress equal to $\omega$. The drag $F$ is then

$$\frac{F}{\mu Ua}=2\pi\int_0^\pi(-p\cos\theta-\omega\sin\theta)\sin\theta\,d\theta=\pi\int_{-1}^{1}\left[2D^2\psi-\partial_rD^2\psi\right]_{r=1}dc,\tag{7}$$

where the pressure term was integrated by parts. The $S_n$ are orthogonal with weight $1/(1-c^2)$, and orthogonality to $S_1$ means $\int_{-1}^1S_n\,dc=0$ for $n\ge2$. The drag is therefore set by the $S_1$ part of $\psi$.

**6. Beside "discard the growing solutions": the leading terms.**

The outer stream function is $\Psi=\varepsilon^2\psi=\tfrac12R^2S_1+\varepsilon\Psi_1+\cdots$. An inner term $\varepsilon^mr^k$ appears in $\Psi$ as $\varepsilon^{m+2-k}R^k$. In the inner expansion $\psi=\psi_0+\varepsilon\psi_1+\cdots$, a power $k\ge3$ in either term would therefore alter or overwhelm the uniform stream, and is excluded.

Consider a solution of $D^4\psi=0$ that obeys no slip and grows no faster than $r^2$. For $n\ge2$ the admissible powers are $2-n$ and $-n$, and the two wall conditions remove both. For $n=1$ the powers $2$, $1$ and $-1$ leave one free constant. Every such solution is thus a multiple of

$$\psi_0=f(r)S_1,\qquad f=\frac14\left(2r^2-3r+\frac1r\right),\tag{8}$$

which is normalised to match the stream. Here $D^2\psi_0=3S_1/(2r)$, and (7) gives $F=6\pi\mu aU$.

The term $-\tfrac34rS_1$ enters $\Psi$ at order $\varepsilon$, so $\delta=\varepsilon$. In (3) take $\chi=AE/R$ and $\phi=-A/R$, with $E=e^{-R(1-c)/2}$. The radial velocity is

$$v_R=\frac{A}{R^2}\left\{1-\left[1+\tfrac12R(1+c)\right]E\right\}.$$

Integrating $\partial_c\Psi_1=-R^2v_R$ from the upstream axis $c=-1$ gives $\Psi_1=-A(1+c)(1-E)$. For small $R$ this starts as $-\tfrac12ARS_1$, so matching requires $A=\tfrac32$. Then

$$\Psi_1=-\frac34RS_1+\frac3{16}R^2(S_1-S_2)-\frac1{32}R^3(1-c)^2S_1+O(R^4).\tag{9}$$

By the lemma, no other Oseen disturbance has the same unbounded part at the origin.

**7. Beside the coefficient 3/8.**

At order $\varepsilon$, equation (4) is

$$D^4\psi_1=N(\psi_0,\psi_0)=-\frac94\left(\frac2{r^2}-\frac3{r^3}+\frac1{r^5}\right)S_2.$$

The responses have $k=2,1,-1$, where $\lambda_2=24,24,-24$, so none is resonant. Adding the homogeneous powers $r^0$ and $r^{-2}$ to satisfy no slip gives

$$\psi_1=b\,\psi_0+g(r)S_2,\qquad g=-\frac3{32}\left(2r^2-3r+1-\frac1r+\frac1{r^2}\right).\tag{10}$$

The term in $r^2S_2$ is a velocity that does not decay, and no homogeneous solution can cancel it. The condition at infinity therefore cannot be imposed on $\psi_1$, and matching takes its place.

At large $r$, $\psi_1\to\tfrac12b\,r^2S_1-\tfrac3{16}r^2S_2$. The $S_2$ term agrees with (9) without adjustment, and the $S_1$ term requires $b=\tfrac38$. By note 5 the term $gS_2$ gives no drag, so the drag is multiplied by $1+\tfrac38\varepsilon$.

**8. Beside "a logarithm appears at second order": the resonant term.**

At order $\varepsilon^2$,

$$D^4\psi_2=N(\psi_0,\psi_1)+N(\psi_1,\psi_0).$$

The part $b\psi_0$ of $\psi_1$ contributes $2b\,N(\psi_0,\psi_0)$, a pure $S_2$ term. For the other part write $D^2(gS_2)=GS_2$, with

$$G=g''-\frac{6g}{r^2}=\frac3{16}\left(4-\frac9r+\frac3{r^2}-\frac2{r^3}\right).$$

The definition of $N$ then gives the forcing

$$S_1\left[(1-c^2)\frac{f'G}{r^2}+2c^2f\left(\frac G{r^2}\right)'-\frac92(3c^2-1)\frac g{r^4}\right].$$

Since $c^2S_1=\tfrac15(S_1+S_3)$, its $S_1$ component $h(r)$ follows on replacing $c^2$ by $\tfrac15$ in the bracket:

$$h=\frac45\frac{f'G}{r^2}+\frac25f\left(\frac G{r^2}\right)'+\frac95\frac g{r^4}=\frac3{160}\left(\frac{16}r-\frac{36}{r^2}-\frac3{r^4}+\frac{36}{r^5}-\frac{27}{r^6}+\frac{14}{r^7}\right).\tag{11}$$

Now $\lambda_1(k)=(k-4)(k-2)(k-1)(k+1)$. The first term of $h$ calls for $k=3$, where $\lambda_1=-8$. The second, $-\tfrac{27}{40}r^{-2}$, calls for $k=2$, which is the root belonging to the uniform stream. With $\lambda_1'(2)=-6$, equation (6) gives the $S_1$ part of $\psi_2$ at large $r$ as

$$\left[-\frac3{80}r^3+\frac9{80}r^2\ln r+O(r^2)\right]S_1.\tag{12}$$

The cubic term checks the algebra: the $S_1$ component of the cubic term in (9) is $-\tfrac1{32}\left(1+\tfrac15\right)=-\tfrac3{80}$.

No other growing logarithm arises at this order. The term $r^{-5}$ in $h$ resonates at $k=-1$ and gives the decaying response $r^{-1}\ln r$. The $S_2$ forcing gives $k\le2$, below the positive roots $3$ and $5$ of $\lambda_2$. The $S_3$ forcing gives $k\le3$, below the positive roots $4$ and $6$ of $\lambda_3$.

**9. Beside "switchback": how ln r becomes ln Re.**

In the outer variable, the logarithmic term of $\varepsilon^2\psi_2$ contributes to $\Psi$ the amount

$$\frac9{80}\,\varepsilon^2R^2(\ln R-\ln\varepsilon)\,S_1.$$

The piece with $\ln R$ belongs to the outer term of order $\varepsilon^2$. The piece with $\ln\varepsilon$ is a uniform stream of order $\varepsilon^2\ln\varepsilon$.

The outer expansion has no term of that order. The right side of (2) first acts on the velocity at order $\delta^2=\varepsilon^2$, so a larger term, of order $\varepsilon^2\ln\varepsilon$ or $\varepsilon\ln\varepsilon$, would obey the unforced Oseen equations. It would match inner terms with $m\ge2$, and hence with $k\ge2$, whose velocities are bounded as $R\to0$. By the lemma it vanishes.

The unwanted piece must therefore cancel within the inner expansion, which needs an additional term:

$$\psi=\psi_0+\varepsilon\psi_1+\varepsilon^2\ln\varepsilon\;\psi_L+\varepsilon^2\psi_2+\cdots.$$

No product on the right of (4) has the order $\varepsilon^2\ln\varepsilon$, so $D^4\psi_L=0$. Growth faster than $r^2$ would require an outer logarithmic term of the kind just excluded. By note 6, then, $\psi_L=B\psi_0$, which contributes $\tfrac12B\,\varepsilon^2\ln\varepsilon\,R^2S_1$ to $\Psi$. Cancellation requires

$$\frac B2-\frac9{80}=0,\qquad B=\frac9{40}.$$

This is the switchback: the calculation at order $\varepsilon^2$ forces a term of the larger order $\varepsilon^2\ln\varepsilon$ into the expansion. Being a multiple of $\psi_0$, that term carries the same multiple of the Stokes drag. The function $\psi_2$ is independent of $\varepsilon$ and adds a drag of order $\varepsilon^2$. Equation (7) gives

$$\boxed{F=6\pi\mu aU\left[1+\frac38\,\mathrm{Re}+\frac9{40}\,\mathrm{Re}^2\ln\mathrm{Re}+O(\mathrm{Re}^2)\right]}\tag{13}$$

The logarithmic term is negative for $\mathrm{Re}<1$.

## The cylinder

**10. Beside "Stokes flow has no solution in the plane": what remains usable.**

In plane polar coordinates put $u_r=r^{-1}\partial_\theta\psi$ and $u_\theta=-\partial_r\psi$, so that $\omega=-\nabla^2\psi$. At $\varepsilon=0$ the curl of (1) is $\nabla^4\psi=0$. The uniform stream is $r\sin\theta$, and the biharmonic functions with this angular dependence have the radial factors $r^3$, $r\ln r$, $r$ and $1/r$.

The $r^3$ term would give a velocity of order $\varepsilon^{-2}$ in the outer region. A higher harmonic that obeys no slip would give at least $\varepsilon^{-1}$. Their coefficients must therefore carry powers of $\varepsilon$, as do the inner inertial corrections, and these are smaller than any power of $1/\ln(1/\varepsilon)$. The two wall conditions leave

$$\psi=C\left(r\ln r-\frac r2+\frac1{2r}\right)\sin\theta.\tag{14}$$

With $\mathbf e_x=\cos\theta\,\mathbf e_r-\sin\theta\,\mathbf e_\theta$, the velocity at large $r$ is

$$\mathbf u=C\left[\left(\ln r+\tfrac12\right)\mathbf e_x-\cos\theta\,\mathbf e_r\right]+O(C/r^2).\tag{15}$$

No constant $C$ makes this tend to $\mathbf e_x$, which is the Stokes paradox. The logarithm multiplying a uniform stream, met at second order for the sphere, is present here at leading order.

The drag follows from (14) whatever $C$ is. The vorticity is $\omega=-2C\sin\theta/r$. The wall relation $\partial_\theta p=\partial_r\omega$ gives $p=-2C\cos\theta$ at $r=1$, up to a constant. The force on a length $L$ is given by

$$\frac FL=\mu U\int_0^{2\pi}(-p\cos\theta-\omega\sin\theta)\,d\theta=4\pi\mu UC,\tag{16}$$

half from pressure and half from shear.

**11. Beside the constants 1/2, γ and 4.**

In (3) take $\chi=2e^{X/2}K_0(R/2)$ and $\phi=2\ln R$. For small $R$,

$$K_0(R/2)=-\Lambda+O(R^2\ln R),\qquad\Lambda=\ln\frac R4+\gamma,$$

where $\gamma$ is Euler's constant. The factor $e^{X/2}$ must be kept to first order, because the gradient lowers the power of $R$ by one:

$$\phi+\chi=\text{const}-X\Lambda+O(R^2\ln R).$$

The gradient of this sum is $-\Lambda\mathbf e_x-\cos\theta\,\mathbf e_r$, and $-\chi\mathbf e_x$ adds $2\Lambda\mathbf e_x$. The outer velocity near the origin is therefore

$$\mathbf u=\mathbf e_x+\delta\left[\left(\ln\frac R4+\gamma\right)\mathbf e_x-\cos\theta\,\mathbf e_r\right]+O(\delta R\ln R).\tag{17}$$

Compare (17) with (15), in which $\ln r=\ln R-\ln\varepsilon$. The terms in $\ln R$ and those in $\cos\theta\,\mathbf e_r$ both require $\delta=C$. The constant terms require $C\left(\tfrac12-\ln\varepsilon\right)=1+C(\gamma-\ln4)$, that is,

$$C\left[\frac12-\gamma-\ln\frac\varepsilon4\right]=1.\tag{18}$$

The $\tfrac12$ comes from the no-slip solution, and $\gamma$ and $4$ come from the Bessel function. Inserting $C$ into (16) gives, at leading logarithmic order,

$$\boxed{\frac FL=\frac{4\pi\mu U}{\tfrac12-\gamma-\ln(\mathrm{Re}/4)}}\tag{19}$$

**12. Beside "leading logarithmic order": whether the constants are significant.**

The right side of (2) generates an outer velocity of order $C^2$. Its forcing $\mathbf v\cdot\nabla\mathbf v$ is $O(R^{-1}\ln R)$ near the origin, so two integrations leave a bounded velocity there. Any added multiple of the singular solution is absorbed in $\delta$. The right side of (18) thus becomes $1+O(C^2)$, and (19) has a relative remainder of order $C^2$.

Put $\ell=\ln(1/\varepsilon)$ and $\kappa=\tfrac12-\gamma+\ln4$. Then

$$C=\frac1{\ell+\kappa}+O(\ell^{-3})=\frac1\ell-\frac\kappa{\ell^2}+O(\ell^{-3}).$$

The constant $\kappa$ acts one order before the remainder, so it is significant. For the sphere, a constant factor inside the logarithm changes (13) at order $\mathrm{Re}^2$ and merges with the remainder.

Since $\varepsilon\propto U$, equation (18) gives $d\ln C/d\ln U=C$. The drag (19) therefore has the local velocity exponent

$$\frac{d\ln(F/L)}{d\ln U}=1+C.\tag{20}$$

**13. Beside the final formula: a thin tungsten wire in slow nitrogen cross-flow.**

Model the wire as a rigid, smooth, infinitely long cylinder of radius 5 µm in a stream of speed 0.1 m/s. No material property of tungsten enters (19). Model the nitrogen as an isothermal continuum obeying the premises of note 1, with an assumed viscosity of 1.8 × 10⁻⁵ Pa s. Its density is taken from the ideal-gas law $\rho=p_\infty m_g/(k_BT)$, with $p_\infty$ = 10⁵ Pa, $T$ = 300 K and molecular mass $m_g$ = 28 amu. The values below belong to this model.

| Quantity | Value |
|---|---|
| Density $\rho$ | 1.12 kg/m³ |
| Kinematic viscosity $\nu$ | 1.60 × 10⁻⁵ m²/s |
| Reynolds number $Ua/\nu$ | 0.0312 |
| Outer length $\nu/U$ | 160 µm |
| Amplitude $C$ from (18) | 0.209 |
| Drag per length $F/L$ from (19) | 4.74 × 10⁻⁶ N/m |

The relative remainder is of order $C^2$ = 0.044, with a coefficient that the derivation leaves undetermined. Dropping $\kappa$, so that $C$ is replaced by $1/\ell$, would raise the computed drag by 38 per cent. The local exponent (20) is 1.21, and doubling the gas speed multiplies the drag on the wire by 2.34. The factor exceeds 2 because the outer length $\nu/U$ halves, which shortens the logarithmic range over which the inner velocity rises from zero to that of the stream.